Dear colleague,

The bare $\mathrm{Zr_6O_4(OH)_4}$ core of your resist precursor has 6 infrared and 12 Raman fundamentals when each hydroxo cap is treated as one heavy particle. All 6 infrared frequencies are shared with the Raman spectrum. A count that applies the exclusion rule gives 3, 7 and none shared. Below I set out how that wrong count arises, what betrays it, and how to mend it.

## Conventions and the ideal core

Put the six metal atoms at $(\pm r_M,0,0)$, $(0,\pm r_M,0)$ and $(0,0,\pm r_M)$. Put the eight $\mu_3$ caps on the body diagonals, in the directions $(\sigma_x,\sigma_y,\sigma_z)$ with each $\sigma=\pm1$. Ligands are left out, so the core has 14 particles and 36 vibrations.

A fundamental here means one distinct harmonic frequency: a degenerate set counts once, and accidental degeneracies are excluded. "Infrared" means allowed by the electric dipole, and "Raman" means allowed by a symmetric polarizability tensor, away from resonance. The counts say which bands symmetry allows, and leave their intensities open.

Take first the ideal core $M_6O_8$, with eight identical caps at one common radius. Its group is $O_h$. Each element of $O_h$ is either an element $g$ of the subgroup $T_d$ or a product $ig$ with the inversion $i$. The character of the displacements is the number of particles left in place times the trace of the $3\times3$ matrix of the operation.

| $g$ | elements | left by $g$ | trace of $g$ | $\chi(g)$ | left by $ig$ | trace of $ig$ | $\chi(ig)$ |
|---|---|---|---|---|---|---|---|
| $E$ | 1 | 14 | 3 | 42 | 0 | −3 | 0 |
| $C_3$ | 8 | 2 | 0 | 0 | 0 | 0 | 0 |
| $C_2$ | 3 | 2 | −1 | −2 | 4 | 1 | 4 |
| $S_4$ | 6 | 0 | −1 | 0 | 2 | 1 | 2 |
| $\sigma_d$ | 6 | 6 | 1 | 6 | 0 | −1 | 0 |

For instance, the mirror plane $x=y$ contains two metal atoms and four caps, hence the 6 in the last row.

The characters of $T_d$ are these:

| | $E$ | $C_3$ | $C_2$ | $S_4$ | $\sigma_d$ |
|---|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | 1 | −1 | −1 |
| $E$ | 2 | −1 | 2 | 0 | 0 |
| $T_1$ | 3 | 0 | −1 | 1 | −1 |
| $T_2$ | 3 | 0 | −1 | −1 | 1 |

Averaging $\chi_\Gamma(g)\chi(g)$ over the 24 elements of $T_d$, and doing the same with $\chi(ig)$, gives

$$n_\Gamma=\tfrac14\left[7\chi_\Gamma(E)-\chi_\Gamma(C_2)+6\chi_\Gamma(\sigma_d)\right],\qquad n'_\Gamma=\tfrac12\left[\chi_\Gamma(C_2)+\chi_\Gamma(S_4)\right].$$

In the order $A_1,A_2,E,T_1,T_2$ these are $n=(3,0,3,4,7)$ and $n'=(1,0,1,0,-1)$. In $O_h$ the even species occur $(n+n')/2$ times and the odd species $(n-n')/2$ times. The even ones keep their $T_d$ letter and gain a subscript $g$. The odd partners of $A_1,A_2,E,T_1,T_2$ are called $A_{2u},A_{1u},E_u,T_{2u},T_{1u}$.

Subtracting the rotations $T_{1g}$ and the translations $T_{1u}$ leaves

$$\Gamma_{\rm vib}(O_h)=2A_{1g}+2E_g+T_{1g}+3T_{2g}+A_{2u}+E_u+3T_{1u}+2T_{2u}.$$

The dipole transforms as $T_{1u}$ and the polarizability as $A_{1g}+E_g+T_{2g}$. The ideal core therefore has 3 infrared and 7 Raman fundamentals, with no coincidences. This result is sound for eight equivalent caps.

## The attempt, which is wrong

**This attempt is wrong and ends in a wrong answer.** It carries the ideal result over to the core with alternating caps.

1. Four caps become hydroxo and four remain oxo, so that neighbouring corners of the cube differ. With each OH taken as one particle, there are still 14 particles and 36 vibrations.
2. Inversion carries every cap to the cap at the opposite corner. It is therefore still a symmetry, and each vibration is either even or odd.
3. The dipole is odd and the polarizability is even, so no vibration can be active in both spectra.
4. The $O_h$ list then gives $3T_{1u}$ in the infrared and $2A_{1g}+2E_g+3T_{2g}$ in the Raman spectrum.

**Wrong answer:** 3 infrared fundamentals, 7 Raman fundamentals, no coincidences.

## The symptom

Count the ways to deform the core without lowering its symmetry. You can change the distance from the centre to all six Zr atoms together, to all four oxo caps together, or to all four hydroxo caps together. These are three independent displacements, and each is unchanged by every operation that maps like atoms onto like atoms.

None of them contains a translation or a rotation, because neither of those has a totally symmetric part. The core must therefore have at least three totally symmetric vibrations. Each of them is Raman-allowed, since the trace of the polarizability is totally symmetric too.

The attempt offers two, the $2A_{1g}$. It has filed the third under $A_{2u}$ and declared it silent. The radii and the list contradict each other.

## The faulty line

The fault is in line 2. Inversion does carry each cap position to the opposite position, but a symmetry must also carry each particle to one of the same kind. Label each cap by

$$p=\sigma_x\sigma_y\sigma_z,\qquad p=+1\ \text{(oxo)},\quad p=-1\ \text{(hydroxo)}.$$

This labelling gives neighbouring corners different caps, as required. Inversion reverses all three signs, so $p\to-p$: every oxo cap lands on a hydroxo site, and the reverse. Inversion is lost, and the labels $g$ and $u$ go with it. Line 3 is a correct statement about a centrosymmetric core, but this core is not one.

The breathing of the caps shows what follows. Let $q_O$ and $q_H$ be the normalized, mass-weighted radial displacements of the four oxo and the four hydroxo caps, with Zr held still. Let their dynamical matrix have diagonal elements $a$ and $b$ and off-diagonal element $c$. In the combinations $s=(q_O+q_H)/\sqrt2$ and $d=(q_O-q_H)/\sqrt2$ it becomes

$$\begin{pmatrix}\tfrac12(a+b)+c&\tfrac12(a-b)\\ \tfrac12(a-b)&\tfrac12(a+b)-c\end{pmatrix}.$$

Inversion exchanges $q_O$ and $q_H$. In the ideal core it enforces $a=b$, and $s$ and $d$ are then uncoupled, as $A_{1g}$ and $A_{2u}$. With unlike caps nothing enforces $a=b$, and the two may mix.

The Raman activity follows the same pattern. If the mean polarizability has derivatives $\alpha_O$ and $\alpha_H$ along $q_O$ and $q_H$, its derivative along $d$ is $(\alpha_O-\alpha_H)/\sqrt2$. Inversion would make this vanish, whereas $T_d$ does not.

## The mended derivation

The operations of $T_d$ preserve $p$, so they remain symmetries of the core. They do so even when the oxo and hydroxo caps sit at different radii. The column $\chi(g)$ of the first table therefore still holds, while the column $\chi(ig)$ has lost its meaning. The numbers $n_\Gamma$ found above apply directly:

$$\Gamma_{\rm all}(T_d)=3A_1+3E+4T_1+7T_2.$$

In $T_d$ the rotations form $T_1$ and the translations form $T_2$. Removing one set of each leaves

$$\Gamma_{\rm vib}(T_d)=3A_1+3E+3T_1+6T_2.$$

The dimensions add up to 36, as they must. The three $A_1$ vibrations now match the three free radii, so the symptom is gone.

For the selection rules, the dipole components $(x,y,z)$ transform as $T_2$. The polarizability divides as follows:

- $x^2+y^2+z^2$ belongs to $A_1$.
- $(2z^2-x^2-y^2,\ x^2-y^2)$ belongs to $E$.
- $(xy,yz,zx)$ belongs to $T_2$.

Hence

$$\text{infrared: }6T_2,\qquad \text{Raman: }3A_1+3E+6T_2,\qquad \text{silent: }3T_1.$$

There are 6 infrared and 12 Raman fundamentals, and every infrared fundamental is also allowed in the Raman spectrum.

## The size of the error

| Distinct frequencies | Wrong attempt | Correct for $T_d$ | Correct minus wrong |
|---|---|---|---|
| infrared | 3 | 6 | +3 |
| Raman | 7 | 12 | +5 |
| in both spectra | 0 | 6 | +6 |
| in neither | 5 | 3 | −2 |

The attempt misses half of the infrared fundamentals and 5/12 of the Raman fundamentals. The correspondence between the two groups says which ones:

- The $3T_{2g}$ become $T_2$ and gain infrared activity.
- The $A_{2u}$, the $E_u$ and the $3T_{1u}$ become $A_1$, $E$ and $T_2$. They gain Raman activity, which accounts for the five missing bands.
- The $T_{1g}$ and the $2T_{2u}$ become $3T_1$ and stay silent.

For your assignment, this means that a band found at the same frequency in both spectra is no argument against the alternating core. Its $T_2$ vibrations are allowed in both.

If you want the hydrogen atoms counted as well, place each on the threefold axis through its own cap, which keeps $T_d$. The four hydrogens have character 12 for $E$, 2 for $\sigma_d$ and zero for the other classes. They add $A_1+E+T_1+2T_2$, so that

$$\Gamma_{\rm vib}=4A_1+4E+4T_1+8T_2.$$

These are 48 vibrations, with 8 infrared and 16 Raman fundamentals. All 8 infrared frequencies are again shared, because $T_2$ vibrations are allowed in both spectra.